# Charge gap without hybridization: Mott-Hubbard and charge-transfer oxides: a numerical check

```python
"""Charge gap of a metal-oxygen lattice without metal-oxygen hopping.

Result under test:  E_gap = E0(N+1) + E0(N-1) - 2 E0(N) = min(U, Delta),
valid for U > 0, Delta > 0 and ionic energies convex in the occupation.
U      : cost of  d^n + d^n -> d^(n+1) + d^(n-1), lowest levels
Delta  : cost of moving an electron from full oxygen to a distant d^n ion
t_pd   : metal-oxygen hopping;  t_pp : oxygen-oxygen hopping
Rings are treated in hole language: one hole per metal-oxygen cell, hole
energy 0 on metal and Delta on oxygen, repulsion U of two holes on a metal.
All energies are in eV.
"""
from itertools import combinations, product
import numpy as np
from scipy import constants, sparse
from scipy.linalg import eigh
from scipy.sparse.linalg import eigsh


def d_shell_energies(u0, hund):
    """Lowest energy of d^m, m = 0..10, over all 1024 determinants."""
    best = np.full(11, np.inf)
    pair = np.zeros((10, 10))
    for a, b in combinations(range(10), 2):
        same_orbital = a % 5 == b % 5
        same_spin = a // 5 == b // 5
        pair[a, b] = u0 if same_orbital else u0 - (3 if same_spin else 2) * hund
    for bits in product((0, 1), repeat=10):
        occ = np.array(bits)
        m = occ.sum()
        best[m] = min(best[m], occ @ pair @ occ)
    return best


def enumerated_ion_gap(e_d, n, delta, u_oxygen):
    """Gap of two metal and two oxygen ions, by trying all occupations."""
    e_p = e_d[n + 1] - e_d[n] - delta
    lowest = {}
    for m1, m2, h1, h2 in product(range(11), range(11), range(7), range(7)):
        energy = e_d[m1] + e_d[m2] - e_p * (h1 + h2)
        energy += u_oxygen * (h1 * (h1 - 1) + h2 * (h2 - 1)) / 2
        number = m1 + m2 + 12 - h1 - h2
        lowest[number] = min(lowest.get(number, np.inf), energy)
    ref = 2 * n + 12
    return lowest[ref + 1] + lowest[ref - 1] - 2 * lowest[ref]


def one_spin_space(n_orb, n_holes, bonds):
    """Occupations and hopping matrix for the holes of one spin."""
    states = [sum(1 << i for i in c) for c in combinations(range(n_orb), n_holes)]
    index = {s: k for k, s in enumerate(states)}
    rows, cols, vals = [], [], []
    for s in states:
        for a, b, amplitude in bonds:
            for i, j in ((a, b), (b, a)):
                if (s >> j) & 1 and not (s >> i) & 1:
                    lo, hi = min(i, j), max(i, j)
                    between = (s >> (lo + 1)) & ((1 << (hi - lo - 1)) - 1)
                    sign = -1 if bin(between).count("1") % 2 else 1
                    rows.append(index[s ^ (1 << i) ^ (1 << j)])
                    cols.append(index[s])
                    vals.append(sign * amplitude)
    dim = len(states)
    hop = sparse.csr_matrix((vals, (rows, cols)), shape=(dim, dim), dtype=float)
    occ = np.array([[(s >> i) & 1 for i in range(n_orb)] for s in states])
    return occ, hop


def ring_ground(cells, holes, u, delta, t_pd, t_pp):
    """Ground energy and number of oxygen holes of a metal-oxygen ring."""
    n_orb = 2 * cells
    bonds = []
    if t_pd:
        bonds += [(i, (i + 1) % n_orb, t_pd) for i in range(n_orb)]
    if t_pp:
        bonds += [(i, (i + 2) % n_orb, t_pp) for i in range(1, n_orb, 2)]
    occ_up, hop_up = one_spin_space(n_orb, (holes + 1) // 2, bonds)
    occ_dn, hop_dn = one_spin_space(n_orb, holes // 2, bonds)
    double = (occ_up[:, 0::2] @ occ_dn[:, 0::2].T).ravel()
    on_oxygen = (occ_up[:, 1::2].sum(1)[:, None]
                 + occ_dn[:, 1::2].sum(1)[None, :]).ravel()
    h = (sparse.kron(hop_up, sparse.identity(len(occ_dn)))
         + sparse.kron(sparse.identity(len(occ_up)), hop_dn)
         + sparse.diags((u * double + delta * on_oxygen).astype(float))).tocsr()
    if h.shape[0] < 1600:
        e, v = eigh(h.toarray(), subset_by_index=[0, 0])
    else:
        start = np.random.default_rng(1).normal(size=h.shape[0])
        e, v = eigsh(h, k=1, which="SA", v0=start, ncv=40, tol=1e-7)
    return e[0], float(v[:, 0] ** 2 @ on_oxygen)


def ring_gap(cells, u, delta, t_pd=0.0, t_pp=0.0):
    """Charge gap, and share of an added hole that sits on oxygen."""
    less, ref, more = [ring_ground(cells, cells + k, u, delta, t_pd, t_pp)
                       for k in (-1, 0, 1)]
    return more[0] + less[0] - 2 * ref[0], more[1] - ref[1]


def neighbour_model(u, site_delta, v):
    """Charge gap and lowest neutral excitation of a 3-cell ring without
    hopping, with repulsion v between holes on adjacent metal and oxygen."""
    levels = {2: set(), 3: set(), 4: set()}
    for c in product(range(3), repeat=6):
        d, p = c[:3], c[3:]
        if sum(c) in levels:
            e = u * d.count(2) + site_delta * sum(p)
            e += v * sum(p[j] * (d[j] + d[(j + 1) % 3]) for j in range(3))
            levels[sum(c)].add(round(e, 9))
    neutral = sorted(levels[3])
    gap = min(levels[4]) + min(levels[2]) - 2 * neutral[0]
    return gap, neutral[1] - neutral[0]


# U in a model d shell with a single Hund J (the full Slater multiplets of a
# real shell make U vary with the d count away from d5 as well), and the gap
# for every d count and both classes
u0, hund = 6.0, 0.8
e_d = d_shell_energies(u0, hund)
u_eff = {n: e_d[n + 1] + e_d[n - 1] - 2 * e_d[n] for n in range(1, 10)}
worst = 0.0
for n, u_n in u_eff.items():
    expected = u0 + 4 * hund if n == 5 else u0 - 3 * hund
    assert abs(u_n - expected) < 1e-9
    for delta in (0.5 * u_n, 0.9 * u_n, 1.1 * u_n, 2.0 * u_n):
        found = enumerated_ion_gap(e_d, n, delta, 4.0)
        worst = max(worst, abs(found - min(u_n, delta)))
assert worst < 1e-9
negative_gap = enumerated_ion_gap(e_d, 8, -1.0, 0.0)
assert abs(negative_gap) < 1e-9
print("SHELL TEST (two metal + two oxygen ions)")
print(f"intra-orbital repulsion U0 = {u0:.1f} eV, Hund J = {hund:.1f} eV")
print(f"U for d8 = {u_eff[8]:.2f} eV, U for d5 = {u_eff[5]:.2f} eV")
print(f"largest |gap - min(U,Delta)|, d1..d9 = {worst:.1e} eV")
print(f"gap at Delta = -1 eV, d8, no O repulsion = {abs(negative_gap):.2f} eV")

# Oxygen band kept, metal-oxygen hopping zero
width_p = 3.0
for u, centre in ((7.5, 5.0), (4.0, 6.5), (4.0, 5.0)):
    found = ring_gap(4, u, centre, t_pp=width_p / 4)[0]
    assert abs(found - min(u, centre - width_p / 2)) < 1e-8

# Repulsion between neighbours: charge gap against neutral pair
v_near, site_delta = 0.4, 3.0
delta_far = site_delta + 2 * v_near
print("NEIGHBOUR REPULSION, no hopping")
print(f"V = {v_near:.1f} eV, Delta for separated charges = {delta_far:.1f} eV")
for u in (5.0, 3.6):
    charge, neutral = neighbour_model(u, site_delta, v_near)
    assert abs(charge - min(u, delta_far)) < 1e-8
    assert abs(neutral - min(u, delta_far - v_near)) < 1e-8
    print(f"U = {u:.1f} eV: charge gap {charge:.2f} eV, neutral {neutral:.2f} eV")

# How the limit is approached when hybridization is switched on
print("APPROACH TO THE LIMIT (ring of 2 cells)")
for u, delta, power in ((9.0, 4.0, 2), (4.0, 9.0, 2), (5.0, 5.0, 1)):
    t = 0.02 if power == 2 else 0.001
    shift = [ring_gap(2, u, delta, k * t)[0] - min(u, delta) for k in (1, 2)]
    exponent = np.log2(shift[1] / shift[0])
    assert shift[0] < 0 and abs(exponent - power) < 0.02
    print(f"U = {u:.0f}, Delta = {delta:.0f} eV: shift ~ t_pd^{exponent:.3f}")
assert ring_gap(2, 7.5, 5.0, 0.1)[1] > 0.9
assert ring_gap(2, 4.0, 6.5, 0.1)[1] < 0.1

print("GAP THROUGH THE BORDER, Delta = 5 eV (ring of 2 cells)")
for u in (3.0, 4.0, 5.0, 6.0, 7.0):
    bare, weak = ring_gap(2, u, 5.0)[0], ring_gap(2, u, 5.0, 0.1)[0]
    assert abs(bare - min(u, 5.0)) < 1e-9
    print(f"U = {u:.0f} eV: t_pd=0 {bare:.3f} eV, t_pd=0.1 eV {weak:.3f} eV")

# Worked example with rough typical parameters
kelvin, bond_nm, eps_r, field = 358.0, 0.20, 6.0, 1.0
kt = constants.k * kelvin / constants.e
coulomb = constants.e / (4 * np.pi * constants.epsilon_0 * eps_r * bond_nm * 1e-9)
drop = field * 1e8 * bond_nm * 1e-9
print("WORKED EXAMPLE (rough typical parameters)")
print(f"oxygen band width = {width_p:.1f} eV")
for name, u, centre, t_pd in (("NiO-like", 7.5, 5.0, 1.2),
                              ("V2O3-like", 4.0, 6.5, 0.8)):
    gap = min(u, centre)
    kind = "Mott-Hubbard" if u < centre else "charge-transfer"
    print(f"{name}: U = {u:.1f}, Delta_c = {centre:.1f}, t_pd = {t_pd:.1f} eV")
    print(f"  limit gap = {gap:.2f} eV, class: {kind}")
    with_band = ring_gap(4, u, centre, t_pp=width_p / 4)[0]
    print(f"  gap with oxygen band width = {with_band:.2f} eV")
    for cells in (4, 6):
        hybrid, share = ring_gap(cells, u, centre, t_pd)
        print(f"  gap with t_pd, {cells} cells = {hybrid:.2f} eV")
        print(f"  added hole on oxygen, {cells} cells = {100 * share:.0f} %")
    print(f"  exp(-gap/2kT), limit gap = {np.exp(-gap / (2 * kt)):.1e}")
print(f"temperature = {kelvin:.0f} K, kT = {kt:.4f} eV")
print(f"bond = {bond_nm:.2f} nm, relative permittivity = {eps_r:.0f}")
print(f"screened attraction of adjacent pair = {coulomb:.2f} eV")
print(f"drop along bond at {field:.0f} MV/cm = {drop:.3f} eV")
print("PASS")
```

Output:

```
SHELL TEST (two metal + two oxygen ions)
intra-orbital repulsion U0 = 6.0 eV, Hund J = 0.8 eV
U for d8 = 3.60 eV, U for d5 = 9.20 eV
largest |gap - min(U,Delta)|, d1..d9 = 5.7e-14 eV
gap at Delta = -1 eV, d8, no O repulsion = 0.00 eV
NEIGHBOUR REPULSION, no hopping
V = 0.4 eV, Delta for separated charges = 3.8 eV
U = 5.0 eV: charge gap 3.80 eV, neutral 3.40 eV
U = 3.6 eV: charge gap 3.60 eV, neutral 3.40 eV
APPROACH TO THE LIMIT (ring of 2 cells)
U = 9, Delta = 4 eV: shift ~ t_pd^1.998
U = 4, Delta = 9 eV: shift ~ t_pd^1.999
U = 5, Delta = 5 eV: shift ~ t_pd^1.000
GAP THROUGH THE BORDER, Delta = 5 eV (ring of 2 cells)
U = 3 eV: t_pd=0 3.000 eV, t_pd=0.1 eV 2.974 eV
U = 4 eV: t_pd=0 4.000 eV, t_pd=0.1 eV 3.947 eV
U = 5 eV: t_pd=0 5.000 eV, t_pd=0.1 eV 4.755 eV
U = 6 eV: t_pd=0 5.000 eV, t_pd=0.1 eV 4.940 eV
U = 7 eV: t_pd=0 5.000 eV, t_pd=0.1 eV 4.967 eV
WORKED EXAMPLE (rough typical parameters)
oxygen band width = 3.0 eV
NiO-like: U = 7.5, Delta_c = 5.0, t_pd = 1.2 eV
  limit gap = 5.00 eV, class: charge-transfer
  gap with oxygen band width = 3.50 eV
  gap with t_pd, 4 cells = 3.29 eV
  added hole on oxygen, 4 cells = 75 %
  gap with t_pd, 6 cells = 3.10 eV
  added hole on oxygen, 6 cells = 75 %
  exp(-gap/2kT), limit gap = 6.4e-36
V2O3-like: U = 4.0, Delta_c = 6.5, t_pd = 0.8 eV
  limit gap = 4.00 eV, class: Mott-Hubbard
  gap with oxygen band width = 4.00 eV
  gap with t_pd, 4 cells = 3.13 eV
  added hole on oxygen, 4 cells = 23 %
  gap with t_pd, 6 cells = 3.08 eV
  added hole on oxygen, 6 cells = 24 %
  exp(-gap/2kT), limit gap = 7.0e-29
temperature = 358 K, kT = 0.0309 eV
bond = 0.20 nm, relative permittivity = 6
screened attraction of adjacent pair = 1.20 eV
drop along bond at 1 MV/cm = 0.020 eV
PASS
```
